# Dielectric Function and Direct-Gap Cusp of Three-Dimensional Parabolic Bands: verification in Python

```python
"""
Result under test: for parabolic bands in three dimensions with constant
momentum matrix element, eps2(E) = A sqrt(E-g)/E^2 above the direct gap g, and
  eps1(E) - 1 = A/E^2 [2 sqrt(g) - sqrt(g+E) - sqrt(g-E) (only for E<g)],
with a cusp, the global maximum of eps1, at E = g.
E: photon energy, g: gap, A: strength in eV^1.5, mu: reduced mass / m0,
E_P: Kane energy, squared momentum element per spin = m0 E_P / 6.
Energies in eV and lengths in nm unless a comment says SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
H2M = sc.hbar**2 / sc.m_e / sc.e * 1e18                # hbar^2/m0, eV nm^2
HBARC = sc.hbar * sc.c / sc.e * 1e9                    # eV nm
HC = 2 * np.pi * HBARC
RYDBERG = COULOMB**2 / (2 * H2M)                       # eV

# Rough typical parameters, regime of GaAs at room temperature
gap, kane = 1.42, 25.0
m_e, m_hh, m_lh, m_so = 0.067, 0.50, 0.08, 0.15
split_off, index, eps_static = 0.34, 3.6, 12.9
gamma, temperature = 0.008, 300.0


def reduced(m1, m2):
    return m1 * m2 / (m1 + m2)


def strength(mu):
    return 2 * COULOMB * H2M * (kane / 6) * (2 * mu / H2M)**1.5


def closed(z, g):
    """Complex (eps-1)/A in the upper half plane."""
    z = np.asarray(z, dtype=complex)
    return (2 * np.sqrt(g) - np.sqrt(g + z) - np.sqrt(g - z)) / z**2


def kk_integral(E, g, s_max=np.inf):
    """Principal-value transform of sqrt(E'-g)/E'^2, using E' = g + s^2."""
    d = E - g
    r = np.sqrt(abs(d)) if d != 0 else 0.1
    opts = dict(epsabs=1e-11, epsrel=1e-10, limit=300)

    def regular(s):
        return 4 / np.pi * s * s / ((g + s * s) * (g + s * s + E))

    def full(s):
        return regular(s) / (s * s - d)

    if d > 0:
        first = quad(lambda s: regular(s) / (s + r), 0, 2 * r,
                     weight='cauchy', wvar=r, **opts)[0]
    else:
        first = quad(full, 0, 2 * r, **opts)[0]
    return (first + quad(full, 2 * r, 20 * r, **opts)[0]
            + quad(full, 20 * r, s_max, **opts)[0])


# --- Test: golden-rule prefactor against a static polarizability ------------
# Anharmonic well, units hbar = m = e = 1; energy in a field gives alpha.
size = 60
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
x_op = (lower + lower.T) / np.sqrt(2)
p_abs = (lower.T - lower) / np.sqrt(2)                 # p = i * p_abs
h_well = -p_abs @ p_abs / 2 + x_op @ x_op / 2 + 0.1 * x_op @ x_op @ x_op @ x_op
levels, states = np.linalg.eigh(h_well)
field = 0.005
e_plus = np.linalg.eigvalsh(h_well - field * x_op)[0]
e_minus = np.linalg.eigvalsh(h_well + field * x_op)[0]
alpha_field = -(e_plus + e_minus - 2 * levels[0]) / field**2
p_n0 = (states.T @ p_abs @ states[:, 0])[1:]
alpha_golden = (2 / np.pi) * np.sum(np.pi * p_n0**2 / (levels[1:] - levels[0])**3)
assert abs(alpha_golden / alpha_field - 1) < 3e-4

# --- Test: strength A from an explicit sum over k on a cubic grid, in SI ----
mu_hh, mu_lh, mu_so = (reduced(m_e, m) for m in (m_hh, m_lh, m_so))
excess, width = 0.2 * sc.e, 0.01 * sc.e
k0 = np.sqrt(2 * mu_hh * sc.m_e * excess) / sc.hbar
k_axis = np.linspace(-1.25 * k0, 1.25 * k0, 121)
dk = k_axis[1] - k_axis[0]
k_sq = (k_axis[:, None, None]**2 + k_axis[None, :, None]**2
        + k_axis[None, None, :]**2)
kinetic = sc.hbar**2 * k_sq / (2 * mu_hh * sc.m_e)
delta = np.exp(-(kinetic - excess)**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
joint = 2 * delta.sum() * dk**3 / (2 * np.pi)**3
photon = gap * sc.e + excess
eps2_sum = (np.pi * sc.e**2 * sc.hbar**2 / (sc.epsilon_0 * sc.m_e**2 * photon**2)
            * (sc.m_e * kane * sc.e / 6) * joint)
eps2_formula = strength(mu_hh) * np.sqrt(0.2) / (gap + 0.2)**2
assert abs(eps2_sum / eps2_formula - 1) < 1e-3
del k_sq, kinetic, delta

# --- Test: each valence band carries one third of the momentum strength -----
orbital = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital[i, j, k], orbital[i, k, j] = -1j, 1j
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
total_j = [np.kron(orbital[i], np.eye(2)) + np.kron(np.eye(3), spin[i])
           for i in range(3)]
spin_orbit = sum(np.kron(orbital[i], spin[i]) for i in range(3))
share = np.zeros(3)                                    # split-off, light, heavy
cosines, cos_weights = np.polynomial.legendre.leggauss(6)
for c, w in zip(cosines, cos_weights):
    for phi in np.arange(12) * np.pi / 6:
        s = np.sqrt(1 - c * c)
        j_n = (s * np.cos(phi) * total_j[0] + s * np.sin(phi) * total_j[1]
               + c * total_j[2])
        vec = np.linalg.eigh(spin_orbit + 0.1 * j_n @ j_n)[1]
        z_part = np.sum(abs(vec[4:6, :])**2, axis=0)   # Z orbital, both spins
        share += w / 2 / 12 * z_part.reshape(3, 2).sum(axis=1) / 2
assert np.allclose(share, 1 / 3, atol=1e-10)

# --- Test: transform by quadrature against the closed form ------------------
for ratio in (0.2, 0.7, 0.98, 1.0, 1.03, 1.8, 3.0, 6.0, 50.0):
    assert abs(kk_integral(ratio, 1.0) - closed(ratio, 1.0).real) < 1e-7
assert abs(kk_integral(3.0, 1.0)) < 1e-7               # crossing at three gaps
for E in (1.5, 2.5):                                   # imaginary part returns eps2
    assert abs(closed(E + 1e-11j, gap).imag - np.sqrt(E - gap) / E**2) < 1e-8

# Low-energy series from moments of eps2
for power, coefficient in ((3, 1 / 4), (5, 5 / 64)):
    moment = quad(lambda s: 4 / np.pi * s * s / (1 + s * s)**power, 0, np.inf)[0]
    assert abs(moment - coefficient) < 1e-8

# --- Test: the cusp, all from quadrature -----------------------------------
step = 1e-6
at_gap = kk_integral(1.0, 1.0)
assert abs((at_gap - kk_integral(1 - step, 1.0)) / np.sqrt(step) - 1) < 5e-3
cut_drop = kk_integral(1.0, 1.0, 0.5) - kk_integral(1 - step, 1.0, 0.5)
assert abs(cut_drop / np.sqrt(step) - 1) < 5e-3        # onset alone makes the cusp
slope_above = (kk_integral(1.001, 1.0) - at_gap) / 1e-3
assert abs(slope_above / (-4 + 7 * np.sqrt(2) / 4) - 1) < 0.01
scan = [kk_integral(k / 20, 1.0) for k in range(1, 121)]
assert int(np.argmax(scan)) == 19                      # maximum at E = gap
assert all(np.diff(scan[:20]) > 0)

# --- Electron-hole attraction: hydrogenic lines and enhanced continuum ------
nodes, node_weights = np.polynomial.legendre.leggauss(800)
t = (nodes + 1) / 2
s_nodes = t / (1 - t)
s_weights = node_weights / 2 / (1 - t)**2


def sommerfeld(xi):
    return 2 * np.pi * xi / -np.expm1(-2 * np.pi * xi)


def attracted(z, g, ryd):
    """Complex (eps-1)/A with attraction; ryd is the exciton Rydberg."""
    z = np.atleast_1d(np.asarray(z, dtype=complex))[:, None]
    n = np.arange(1, 301)
    e_n = g - ryd / n**2
    lines = np.sum(4 * np.pi * ryd**1.5 / n**3 / (e_n * (e_n**2 - z**2)), axis=1)
    e_c = g + s_nodes**2
    density = s_nodes * sommerfeld(np.sqrt(ryd) / s_nodes)
    band = np.sum(s_weights * 2 * s_nodes * density / (e_c * (e_c**2 - z**2)), axis=1)
    return 2 / np.pi * (lines + band)


# Vanishing attraction must return the closed form at complex energy
z_test = np.array([0.8, 1.40, 1.42, 1.50]) + 1j * gamma
assert np.allclose(attracted(z_test, gap, 1e-12), closed(z_test, gap), atol=1e-4)

# Enhancement factor from direct integration of the radial equation
xi = 0.5
wave = solve_ivp(lambda r, u: [u[1], -(1 + 2 * xi / r) * u[0]], (1e-6, 300),
                 [1e-6, 1 - 2 * xi * 1e-6], method='DOP853', rtol=1e-10, atol=1e-12)
q = np.sqrt(1 + 2 * xi / 300)
amplitude_sq = wave.y[0, -1]**2 * q + wave.y[1, -1]**2 / q
assert abs(1 / amplitude_sq / sommerfeld(xi) - 1) < 1e-3

# Line weights 4 pi/n^3 (unit Rydberg) from radial states on a grid
h = 0.01
r_grid = h * np.arange(1, 5001)
bound, radial = eigh_tridiagonal(2 / h**2 - 2 / r_grid,
                                 -np.ones(len(r_grid) - 1) / h**2,
                                 select='i', select_range=(0, 1))
for n in (1, 2):
    origin = (radial[0, n - 1] / np.sqrt(h) / (h * (1 - h)))**2 / (4 * np.pi)
    assert abs(2 * origin * 2 * np.pi**2 / (4 * np.pi / n**3) - 1) < 2e-3

# --- Worked example ---------------------------------------------------------
a_hh, a_lh, a_so = strength(mu_hh), strength(mu_lh), strength(mu_so)
a_sum = a_hh + a_lh


def eps_part(E):
    return a_sum * float(closed(E, gap).real)


print(f"gap                          {gap:.2f} eV")
print(f"Kane energy                  {kane:.1f} eV")
print(f"masses e, hh, lh             {m_e}, {m_hh}, {m_lh} m0")
print(f"reduced masses hh, lh        {mu_hh:.4f}, {mu_lh:.4f} m0")
print(f"A heavy, light               {a_hh:.3f}, {a_lh:.3f} eV^1.5")
print(f"A sum                        {a_sum:.3f} eV^1.5")
print(f"eps1-1 at 0 eV               {a_sum / (4 * gap**1.5):.4f}")
for E in (0.80, 1.32, 1.41, 1.42, 1.43, 1.52):
    print(f"eps1-1 at {E:.2f} eV            {eps_part(E):.4f}")
print(f"cusp position                {gap:.2f} eV = {HC / gap:.1f} nm")
print(f"slope just above gap         {a_sum / gap**2.5 * (-4 + 7 * 2**0.5 / 4):.3f} 1/eV")
print(f"zero of eps1-1 (model)       {3 * gap:.2f} eV")
print(f"background index (rough)     {index:.1f}")
rise = eps_part(gap) - eps_part(1.32)
print(f"hh+lh index rise 1.32-1.42 eV {rise / (2 * index):.4f}")
eps2 = a_sum * np.sqrt(0.1) / 1.52**2
absorption = 1.52 * eps2 / (index * HBARC) * 1e7
exact_abs = 2 * 1.52 / HBARC * np.sqrt(index**2 + 1j * eps2).imag * 1e7
assert abs(absorption / exact_abs - 1) < 2e-3
print(f"eps2 at 1.52 eV              {eps2:.4f}")
print(f"absorption at 1.52 eV        {absorption:.0f} 1/cm")

# --- Sizes of neglected effects --------------------------------------------
energies = np.linspace(1.36, 1.48, 1201)
broad = a_sum * closed(energies + 1j * gamma, gap).real
top = int(np.argmax(broad))
assert energies[top] > gap
print(f"broadening half-width        {1e3 * gamma:.1f} meV")
print(f"broadened: maximum at        {energies[top]:.4f} eV")
print(f"broadened: eps1-1 there      {broad[top]:.4f}")
ryd_hh, ryd_lh = (RYDBERG * mu / eps_static**2 for mu in (mu_hh, mu_lh))
pair = (a_hh * attracted(energies + 1j * gamma, gap, ryd_hh)
        + a_lh * attracted(energies + 1j * gamma, gap, ryd_lh)).real
top_pair = int(np.argmax(pair))
assert 0 < top_pair < len(energies) - 1
print(f"static dielectric constant   {eps_static:.1f}")
print(f"exciton Rydberg hh, lh       {1e3 * ryd_hh:.2f}, {1e3 * ryd_lh:.2f} meV")
print(f"with attraction: maximum at  {energies[top_pair]:.4f} eV")
print(f"with attraction: eps1-1      {pair[top_pair]:.4f}")
print(f"hh enhancement at 1.52 eV    {sommerfeld(np.sqrt(ryd_hh / 0.1)):.2f}")
so_part = a_so * float(closed(gap, gap + split_off).real)
print(f"split-off energy, mass       {split_off:.2f} eV, {m_so:.2f} m0")
print(f"split-off cusp at            {gap + split_off:.2f} eV")
print(f"split-off eps1 part at gap   {so_part:.4f}")

kane_alpha = (1 - m_e)**2 / gap


def pair_energy(k, alpha):
    kin = H2M * k * k / 2
    electron = (np.sqrt(1 + 4 * alpha * kin / m_e) - 1) / (2 * alpha)
    return electron + kin / m_hh


def joint_relative(alpha):
    k = brentq(lambda q: pair_energy(q, alpha) - 0.1, 1e-3, 3)
    slope = (pair_energy(k + 1e-4, alpha) - pair_energy(k - 1e-4, alpha)) / 2e-4
    return k * k / slope


nonparabolic = joint_relative(kane_alpha) / joint_relative(1e-6)
print(f"nonparabolicity parameter    {kane_alpha:.3f} 1/eV")
print(f"hh state-count factor, 1.52  {nonparabolic:.3f}")
a_light_dir, a_heavy_dir = (strength(reduced(m_e, m)) for m in (0.35, 0.90))
print(f"A hh for mass 0.35, 0.90 m0  {a_light_dir:.3f}, {a_heavy_dir:.3f} eV^1.5")
far = 1 - kk_integral(gap, gap, np.sqrt(0.5)) / kk_integral(gap, gap)
print(f"share from above 1.92 eV     {100 * far:.1f} % of eps1-1 at gap")
gap_slope, warming = -0.45e-3, 25.0
hot_gap = gap + gap_slope * warming
print(f"gap slope (rough)            {1e3 * gap_slope:.2f} meV/K")
print(f"cusp shift for +{warming:.0f} K        {HC / hot_gap - HC / gap:.2f} nm")
kt = sc.k * temperature / sc.e
filling = quad(lambda v: np.sqrt(v) / (np.exp(v) + 1), 0, 60)[0]
density_edge = (2 * m_e * kt / H2M)**1.5 / (2 * np.pi**2) * filling * 1e21
print(f"density, Fermi level at edge {density_edge:.2e} 1/cm3 at {temperature:.0f} K")
for megavolt in (0.01, 0.1):
    force = megavolt * 0.1                             # MV/cm to V/nm
    scale = (force**2 * H2M / (2 * mu_hh))**(1 / 3)
    print(f"field scale at {megavolt:.2f} MV/cm    {1e3 * scale:.1f} meV")
print("success")
```

Running it gives:

```
gap                          1.42 eV
Kane energy                  25.0 eV
masses e, hh, lh             0.067, 0.5, 0.08 m0
reduced masses hh, lh        0.0591, 0.0365 m0
A heavy, light               1.766, 0.856 eV^1.5
A sum                        2.622 eV^1.5
eps1-1 at 0 eV               0.3874
eps1-1 at 0.80 eV            0.4339
eps1-1 at 1.32 eV            0.6196
eps1-1 at 1.41 eV            0.7926
eps1-1 at 1.42 eV            0.9076
eps1-1 at 1.43 eV            0.8912
eps1-1 at 1.52 eV            0.7588
cusp position                1.42 eV = 873.1 nm
slope just above gap         -1.664 1/eV
zero of eps1-1 (model)       4.26 eV
background index (rough)     3.6
hh+lh index rise 1.32-1.42 eV 0.0400
eps2 at 1.52 eV              0.3589
absorption at 1.52 eV        7678 1/cm
broadening half-width        8.0 meV
broadened: maximum at        1.4323 eV
broadened: eps1-1 there      0.8450
static dielectric constant   12.9
exciton Rydberg hh, lh       4.83, 2.98 meV
with attraction: maximum at  1.4115 eV
with attraction: eps1-1      1.3303
hh enhancement at 1.52 eV    1.84
split-off energy, mass       0.34 eV, 0.15 m0
split-off cusp at            1.76 eV
split-off eps1 part at gap   0.1744
nonparabolicity parameter    0.613 1/eV
hh state-count factor, 1.52  1.119
A hh for mass 0.35, 0.90 m0  1.640, 1.915 eV^1.5
share from above 1.92 eV     44.7 % of eps1-1 at gap
gap slope (rough)            -0.45 meV/K
cusp shift for +25 K        6.97 nm
density, Fermi level at edge 3.33e+17 1/cm3 at 300 K
field scale at 0.01 MV/cm    8.6 meV
field scale at 0.10 MV/cm    40.1 meV
success
```
